Vacancy Diffusion on a Chain with Two Alternating Site Energies

**The decision**

A simulation of a gate dielectric needs one diffusivity for the oxygen vacancy. A calculation of the vacancy's path has supplied two barriers, because the path alternates between two kinds of oxygen site. One could average the two hop rates, average the two barriers, or keep the slower rate alone. For barriers of 0.80 and 0.60 eV at 125 °C, the first choice is too large by a factor of 86, the second is too large by a factor of 9, and the third is too small by a factor of 2. The correct combination follows from counting hops.

The sites lie on a line with neighbour spacing a. The diffusivity D is defined by the long-time growth of the mean square displacement in one dimension:

⟨x²⟩ → 2Dt,

where x is measured from the starting site. All rates below are per direction, so a vacancy with rate k to the left and rate k to the right leaves its site at the total rate 2k.

**Stage 1: all sites equal**

In a short time dt, a vacancy at x moves to x + a with probability k dt and to x − a with probability k dt. The expected change of x² per unit time is

k[(x + a)² − x²] + k[(x − a)² − x²]
= k(2ax + a²) + k(−2ax + a²)
= 2a²k.

The terms linear in x cancel because the two directions have equal rates. Hence ⟨x²⟩ = 2a²kt, and comparison with 2Dt gives

D = a²k.

Any result for two kinds of site must reduce to this when they become equal.

**Stage 2: two kinds of site**

Let the sites alternate A, B, A, B, and so on. The vacancy leaves A at rate kA in each direction and B at rate kB in each direction. The assumptions are these:

- Hops go to nearest neighbours and have no memory: the surroundings relax before the next hop.
- The saddles to the left and right of a site are equally high.
- There is no field, the vacancy keeps its charge, and other vacancies are too far away to matter.

The structure repeats after 2a, not after a. This matters for the prefactor of the result.

A quick estimate comes from timing a pair of hops. The mean wait is 1/(2kA) on A and 1/(2kB) on B. Every hop changes the site type, so two successive hops take on average

1/(2kA) + 1/(2kB) = (kA + kB)/(2kAkB).

Each hop goes left or right with equal probability, whatever came before, so the two hops together add 2a² to the mean square displacement. Dividing this by the time gives 4a²kAkB/(kA + kB), which should equal 2D. The estimate uses mean waiting times, so it says nothing about short times or about the starting site. The rate equations do.

Let PA(t) and PB(t) = 1 − PA(t) be the probabilities that the vacancy is on some A site or some B site. A loses probability at rate 2kA and gains it at rate 2kB:

dPA/dt = −2kA PA + 2kB(1 − PA)
= 2kB − λPA, with λ = 2(kA + kB).

Setting the derivative to zero gives the stationary probabilities

pA = 2kB/λ = kB/(kA + kB),
pB = 1 − pA = kA/(kA + kB).

The vacancy is mostly found on the site it leaves slowly. The difference PA − pA decays at rate λ:

PA(t) = pA + [PA(0) − pA]e^(−λt).

The cancellation of Stage 1 holds separately on each kind of site. A vacancy on A contributes 2a²kA to the growth rate of x², and one on B contributes 2a²kB. Therefore

d⟨x²⟩/dt = 2a²(kA PA + kB PB)
= 2a²[kB + (kA − kB)PA].

For PA = pA the square bracket is

kB + (kA − kB)kB/(kA + kB)
= kB[(kA + kB) + (kA − kB)]/(kA + kB)
= 2kAkB/(kA + kB).

Setting the stationary growth rate equal to 2D gives

**D = 2a²kAkB/(kA + kB).**

This is a² times the harmonic mean of the two rates. In terms of the repeat length b = 2a, the same result reads D = b²kAkB/[2(kA + kB)].

To see what the starting site does, insert the full PA(t) and integrate from zero, using ∫₀ᵗ e^(−λs) ds = (1 − e^(−λt))/λ:

⟨x²⟩ = 2Dt + 2a²(kA − kB)[PA(0) − pA](1 − e^(−λt))/λ.

If the vacancy starts in equilibrium, PA(0) = pA, the second term vanishes and the growth is linear from t = 0. For any other start it tends to a constant. A start on A has PA(0) − pA = pB, and a start on B has PA(0) − pA = −pA. The constants are

start on A: a²kA(kA − kB)/(kA + kB)²,
start on B: a²kB(kB − kA)/(kA + kB)².

Neither changes the slope, so D does not depend on the start.

The time-dependent formula was tested by propagating the master equation on 161 sites with a = 1, kA = 1 and kB = 5. For starts on A and on B, at times 0.05, 0.5 and 10, the second moment agreed with the formula to within one part in 10⁸.

**Limits of Stage 2**

For kA = kB = k, D = 2a²k²/(2k) = a²k, as in Stage 1.

If kA → 0 at fixed kB, then D → 0. Every path must cross A sites, and the vacancy stays there longer and longer. The arithmetic mean of the rates fails here, since it leaves a finite diffusivity a²kB/2.

For kB ≫ kA the sum in the denominator is nearly kB, and D → 2a²kA. The factor 2 compared with a chain of A sites has a direct meaning. Excursions from A start at the total rate 2kA. Each reaches a B site and leaves it almost at once. Half of the excursions return to the starting A site, and half end on the next A site, a distance 2a away. The growth rate of ⟨x²⟩ is then

2kA × (1/2) × (2a)² = 4a²kA = 2D.

The B site is a brief stop, but it lets the vacancy go two spacings for one slow escape.

**Stage 3: from rates to energies**

Let EA and EB be the energies of the vacancy on the two sites, with equal vibrational factors. In equilibrium there is no net flow across any bond:

pA kA = pB kB.

The Boltzmann distribution gives pA/pB = exp[(EB − EA)/kT], where kT is the thermal energy. Hence

kB/kA = exp[(EB − EA)/kT].

With a common saddle energy ES and a common attempt frequency ν,

kA = ν exp(−WA/kT), WA = ES − EA,
kB = ν exp(−WB/kT), WB = ES − EB.

The site with the lower energy has the higher barrier, and EB − EA = WA − WB. Dividing numerator and denominator of D by kAkB gives

D = 2a²/(1/kA + 1/kB)
= 2a²ν/[exp(WA/kT) + exp(WB/kT)].

A sum of two exponentials is not a single Arrhenius law. The local activation energy is the negative slope of ln D against β = 1/kT. With ν independent of temperature,

−d ln D/dβ = [WA e^(βWA) + WB e^(βWB)]/[e^(βWA) + e^(βWB)].

Since pA = (1/kA)/(1/kA + 1/kB), the weight multiplying WA is pA. The other weight is pB, so

activation energy = pA WA + pB WB.

When kT is far below WA − WB, this tends to the larger barrier WA. When kT is far above it, the sites are equally occupied and the activation energy tends to (WA + WB)/2. Hopping also needs kT well below WB, so this limit is reached only if the barriers differ little. For 0.80 and 0.60 eV the activation energy is still 0.77 eV at 1000 °C.

**Stage 4: the same D from Fick's law and from decaying waves**

A device simulator uses D in Fick's law, so the flux should give the same coefficient. Let Pn be the probability on site n and define φn = kA Pn on A sites and φn = kB Pn on B sites. The net current to the right across a bond is

J = φn − φn+1.

In a steady state J is the same on every bond, so φ falls by J from each site to the next. The probabilities themselves jump up and down between A and B, so a smooth concentration must be an average over one period. Centred on a B site n + 1, with half of each neighbouring A site counted, it is

c = (Pn/2 + Pn+1 + Pn+2/2)/(2a)
= [(φn + φn+2)/(2kA) + φn+1/kB]/(2a)
= φn+1(1/kA + 1/kB)/(2a).

The last line uses (φn + φn+2)/2 = φn+1, which holds because φ is linear in n. One period further on, x has grown by 2a and φ has fallen by 2J, so

dc/dx = −[2J/(2a)](1/kA + 1/kB)/(2a)
= −J(kA + kB)/(2a²kAkB).

This is J = −D dc/dx with the D of Stage 2.

The decay of a concentration wave shows where Fick's law stops being accurate. Take amplitude u on A sites and w on B sites, multiplied by e^(iqna + st). The two neighbours of a site contribute e^(iqa) + e^(−iqa) = 2cos qa, so

su = −2kA u + 2kB w cos qa,
sw = −2kB w + 2kA u cos qa.

A nonzero solution requires

(s + 2kA)(s + 2kB) − 4kAkB cos²qa = 0.

Expanding, and using 1 − cos²qa = sin²qa,

s² + 2(kA + kB)s + 4kAkB sin²qa = 0.

The slowly decaying root is

s = −(kA + kB) + √[(kA + kB)² − 4kAkB sin²qa].

For small qa the square root is (kA + kB) − 2kAkB q²a²/(kA + kB) to leading order, hence s = −Dq². Fick's law therefore needs concentration profiles that are smooth over many spacings: for kB ≫ kA the decay rate lies 2% below Dq² at a wavelength of 24a and 9% below at 12a. The other root tends to −λ as q → 0: it is the equilibration between A and B.

**Stage 5: numbers for an oxygen vacancy in HfO₂**

The inputs are illustrative values for a doubly charged vacancy, and the site difference WA − WB is a choice, not a computed property of HfO₂: a = 0.25 nm, WA = 0.80 eV, WB = 0.60 eV and ν = 10¹³ s⁻¹. At 398.15 K, kT = 0.03431 eV. Then

kA = 10¹³ exp(−0.80/0.03431) = 7.5 × 10² s⁻¹,
kB = 10¹³ exp(−0.60/0.03431) = 2.5 × 10⁵ s⁻¹.

The ratio is 340, so pA = 0.997 and the chain is close to the limit kB ≫ kA. Since 2kAkB/(kA + kB) = 2kA pA,

D = 2 × (0.25 nm)² × 747.5 s⁻¹ × 0.997
= 93 nm²/s = 9.3 × 10⁻¹³ cm²/s.

These figures follow from the stated inputs; the accuracy of the barriers does not justify two digits for a real film.

The three choices of the opening can now be compared. Averaging the rates gives a²(kA + kB)/2, which is 86 times D. Averaging the barriers gives a²√(kAkB). Its ratio to D is (kA + kB)/(2√(kAkB)), the square root of the previous ratio, or 9.2. Keeping a²kA alone gives D/1.99.

The activation energy is 0.997 × 0.80 + 0.003 × 0.60 = 0.799 eV, so an Arrhenius plot near this temperature would barely reveal the second barrier. Cooling to 300 K lowers D to 4.5 × 10⁻¹⁶ cm²/s, a factor of about 2000.

The two sublattices equilibrate in 1/λ = 2.0 μs. A start on B leaves a lasting offset of 0.99a²: the vacancy makes one quick hop before its first long wait. A start on A leaves −0.003a². Both are negligible over a film thickness L = 3 nm, which is 12 spacings. The time at which an unbounded walk has a root mean square displacement of L is

L²/(2D) = 9/(2 × 93.2) s = 48 ms.

This is a scale for spreading, not an escape time, which would depend on the interfaces.

**Stage 6: adding a field**

A working gate dielectric carries a field F. A vacancy of charge Ze gains energy ZeFa per spacing along the field. If the saddle lies midway, the forward barrier falls by half of this and the backward barrier rises by half. With

η = ZeFa/(2kT),

the rates become k e^η forward and k e^(−η) backward, for both kinds of site. The total escape rates are multiplied by the same factor (e^η + e^(−η))/2 = cosh η, so pA and pB do not change. The mean velocity is

v = a(e^η − e^(−η))(kA pA + kB pB)
= 2a sinh η × 2kAkB/(kA + kB)
= (2D/a) sinh η,

where D is the zero-field diffusivity. For η ≪ 1 this becomes v = D ZeF/kT, the Einstein relation.

At 1 MV/cm and Z = 2 the energy gained per spacing is 0.050 eV, so η = 0.73 and

v = (2 × 93.2/0.25) sinh 0.729 nm/s = 5.9 × 10² nm/s.

The vacancy drifts across 3 nm in 5.1 ms, about a tenth of the zero-field spreading time, so drift sets the mean crossing time. Spreading about the mean is not negligible. The field also raises the diffusivity, for kB ≫ kA by the factor cosh η (1 + tanh²η) = 1.8, and after 5.1 ms the root mean square spread is 1.3 nm. With the saddle midway the sinh law gives a velocity 9% above the linear one. Unequal sites need not have a midway saddle, and one at 0.6a from A would give 19%. The estimate uses the macroscopic field and the formal charge, with no local-field correction.

**Stage 7: breaking the assumptions about the path**

Suppose every second saddle is higher by δ. Both rates across those bonds are multiplied by r = exp(−δ/kT), which leaves the equilibrium occupations unchanged. In the steady state of Stage 4, φ falls by J across an ordinary bond and by J/r across a raised one. The fall per period is J(1 + 1/r) instead of 2J, so D is multiplied by

2/(1 + 1/r) = 2/[1 + exp(δ/kT)].

For δ = 0.10 eV the factor is 0.10. Raising all saddles by 0.10 eV gives 0.054, so half of the raised saddles do most of the damage. The hop-counting argument fails here because left and right rates differ on each site. The linear terms in x no longer cancel, and a vacancy that has crossed a low saddle tends to go back over it.

Extra paths act the other way. Let the vacancy also hop directly from A to the next A, over a distance 2a, at rate kAA in each direction. This leaves pA unchanged and adds 2(2a)²kAA pA = 8a²kAA pA to the growth rate of ⟨x²⟩. D therefore gains 4a²kAA pA. For kAA = kA this equals 2D, because D = 2a²kA pA, and the diffusivity triples.

Both results were tested by diagonalizing the matrix of hops for a long wave, qa = 0.001, with the rates of the HfO₂ example. The factors 0.10 and 3.0 were reproduced to within one part in 10⁵.

**The model beside a real film**

Monoclinic HfO₂ has two kinds of oxygen site, with three and with four hafnium neighbours, which is why two site energies are a sensible start. The strict alternation is an idealization: the crystal offers several paths, some between sites of the same kind, and gate films may be amorphous or contain grain boundaries. Each oxygen site has one unlike neighbour at about 0.25 nm and three more at 0.29 to 0.30 nm, all at different distances, so on an alternating path the hops to the left and right are inequivalent and equal saddles are not given by symmetry. The two examples of the last stage moved D by a factor of 3 up and 10 down. These are not bounds: δ = 0.20 eV lowers D by a factor of 170, and a direct A-to-A barrier of 0.70 eV raises it by a factor of 38. A barrier error of 0.10 eV common to both sites changes D by a factor of 18 at this temperature.

The charge state matters more. With a rough barrier of 2.4 eV for the neutral vacancy, its hop rate is 4 × 10⁻¹⁸ s⁻¹ per direction, so it is immobile at this operating temperature. It is not immobile during an anneal: the same barrier gives 54 s⁻¹ at 800 °C and 3 × 10³ s⁻¹ at 1000 °C, enough to spread over 3 nm in about 1 s and 0.02 s. If capture and release of electrons do not depend on the site, and the vacancy is neutral for a fraction f of the time, the growth of ⟨x²⟩ stops during that fraction and D is multiplied by 1 − f.

Tunnelling is a small correction here. For a parabolic barrier whose frequency equals ν, averaging the transmission over thermal energies multiplies the classical rate by (y/2)/sin(y/2), with y = hν/kT < 2π. Here y = 1.21 and the factor is 1.06; a barrier frequency of 2ν would give 1.29. Quantizing the vibration in the well along the path contributes a further factor sinh(y/2)/(y/2) = 1.06.

At a rough vacancy density of 10¹⁹ cm⁻³, a fraction 2 × 10⁻⁴ of the oxygen sites is empty, so blocking is negligible. The inverse cube root of the density is r = 4.6 nm, and with a rough permittivity ε = 20 the Coulomb energy of a pair, in Gaussian form, is

(Ze)²/(εr) = 0.062 eV = 1.8 kT.

Over one hop towards a fixed neighbour it changes by about 0.062 × 0.25/4.6 = 0.003 eV, a tenth of kT. For randomly placed vacancies in bulk the nearest one is on average 2.6 nm away, where the unscreened change per hop is about a third of kT; confined to a 3 nm film the mean distance is 3.1 nm. If their charge is uncompensated, it produces about 0.27 MV/cm at the edges of a 3 nm film between electrodes at equal potential, or 0.4 kT per hop. The spread of many vacancies has to include their mutual field. Since r exceeds the film thickness, metal electrodes on both faces screen the pair: for two vacancies in the mid-plane the change per hop falls to 0.02 kT at 4.6 nm and 0.2 kT at 2.6 nm. The electrodes also attract a single vacancy through its own image charge. In the same continuum estimate a hop from 1.25 to 1.0 nm from an electrode gains 0.3 kT and one from 0.75 to 0.5 nm gains 1.3 kT, close to the 1.5 kT per hop of a 1 MV/cm field. The D and v of a uniform chain therefore describe only the middle of such a film.

The formula is thus a sound way to combine two barriers when they alternate along the path and each site has equal saddles on both sides. If the hops differ in length or the path zigzags, a is half the repeat length along the direction of diffusion. The main inputs and further digits of the main results are in the numerical output below.

Computed values

```
INPUTS (rough, doubly charged O vacancy in HfO2)
site spacing a = 0.25 nm
barrier from A = 0.80 eV, from B = 0.60 eV
site energy difference EB-EA = 0.20 eV
attempt frequency = 1.0e+13 1/s
temperature = 398.15 K, kT = 0.03431 eV
film thickness = 3.0 nm
RESULTS
kA per direction = 7.4750e+02 1/s
kB per direction = 2.5422e+05 1/s
kB/kA = 340.09
occupation pA = 0.99707, pB = 0.00293
D = 9.3163e-13 cm2/s = 93.163 nm2/s
D/(a^2 kA) = 1.99414
a^2(kA+kB)/2 divided by D = 85.52
activation energy of D = 0.79941 eV
sublattice relaxation time = 1.961e-06 s
late offset of <x^2>, start at A = -0.00291 a^2
late offset of <x^2>, start at B = 0.99122 a^2
time film^2/(2D) = 4.8302e-02 s
NEGLECTED EFFECTS
field = 1.0 MV/cm, charge number Z = 2
energy drop per spacing = 0.0500 eV
sinh argument ZeFa/(2kT) = 0.7287
drift velocity = 592.416 nm/s
velocity / linear-field value = 1.0909
drift time across film = 5.0640e-03 s
saddle shift / barrier error = 0.10 eV
D factor, every second saddle raised = 0.1029
D factor, all saddles raised = 0.0542
D factor, added A-A hops at rate kA = 3.0000
h nu/kT = 1.2054, tunnelling factor = 1.0632
vacancy density = 1.0e+19 cm^-3 (rough)
oxygen site density = 5.5e+22 cm^-3 (rough)
vacant site fraction = 1.82e-04
relative permittivity = 20 (rough)
mean vacancy separation = 4.642 nm
Coulomb energy = 0.0620 eV = 1.808 kT
neutral vacancy barrier = 2.4 eV (rough)
neutral hop rate per direction = 4.18e-18 1/s
D at 300 K = 4.5427e-16 cm2/s
D(398.15 K)/D(300 K) = 2050.8
```
